# Three-electron sulfur bond and bond lengthening in a reduced disulfide: a numerical check

```python
# RESULT UNDER TEST: two equivalent centres with one p-sigma orbital each and
# three electrons have bond order 1/2. With reduced coupling -K*S, their sigma
# energy is -K*S*(1-3S)/(1-S^2), lowest at overlap S = 3-2*sqrt(2).
# In this model it largely sets the bond length after one-electron reduction.
# S: overlap; K: coupling/overlap ratio (eV); t: orthogonalised hopping (eV);
# U, V: on-site and intersite repulsion (eV); u = U-V; R: distance (angstrom);
# zeta: orbital exponent (1/angstrom); A, rho: core-repulsion size and range.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

K, U, V = 10.0, 11.0, 7.0
u = U - V
zeta, R0, rho = 3.4, 2.05, 0.20
alpha = -11.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom


def overlap(R):
    p = zeta * R
    return np.exp(-p) * (-1 - p - 9*p**2/25 - 2*p**3/75
                         + 34*p**4/1575 + 13*p**5/1575 + p**6/525)


def hopping(S):
    return K * S / (1 - S**2)


def sigma2(S):
    t = hopping(S)
    return 2*S*t + u/2 - np.sqrt(u**2/4 + 4*t**2)


def sigma3(S):
    return hopping(S) * (3*S - 1)


# Fermion operators in the order a-up, b-up, a-down, b-down
lower = np.array([[0., 1.], [0., 0.]])
parity = np.diag([1., -1.])
c = []
for mode in range(4):
    op = np.eye(1)
    for j in range(4):
        factor = parity if j < mode else lower if j == mode else np.eye(2)
        op = np.kron(op, factor)
    c.append(op)
cd = [op.T for op in c]
number = sum(cd[i] @ c[i] for i in range(4))
bond_operator = 0.5 * sum(cd[2*s] @ c[2*s+1] + cd[2*s+1] @ c[2*s]
                          for s in range(2))


def many_electron(S, electrons, U_=U, V_=V, site_gap=0., X=0., J=0.):
    """Full diagonalisation; X and J are hybrid and exchange integrals."""
    beta = alpha*S - K*S
    h = np.array([[alpha, beta], [beta, alpha]])
    w, vec = np.linalg.eigh(np.array([[1., S], [S, 1.]]))
    root = vec @ np.diag(w**-0.5) @ vec.T
    h = root @ h @ root + np.diag([site_gap/2, -site_gap/2])
    H = V_ * (np.eye(16) - number)
    for s in range(2):
        for i in range(2):
            for j in range(2):
                H = H + h[i, j] * cd[2*s+i] @ c[2*s+j]
    for i in range(2):
        for j in range(2):
            for k in range(2):
                for l in range(2):
                    if i == j and k == l:
                        g = U_ if i == k else V_
                    elif i != j and k != l:
                        g = J
                    else:
                        g = X
                    if g == 0:
                        continue
                    for s in range(2):
                        for r in range(2):
                            H = H + 0.5*g*(cd[2*s+i] @ cd[2*r+k]
                                           @ c[2*r+l] @ c[2*s+j])
    idx = np.where(np.isclose(np.diag(number), electrons))[0]
    energy, states = np.linalg.eigh(H[np.ix_(idx, idx)])
    ground = states[:, 0]
    order = ground @ bond_operator[np.ix_(idx, idx)] @ ground
    return energy[0], order


# Energies and orders against full diagonalisation
for S in (0.08, 0.20, 0.34):
    e3, order3 = many_electron(S, 3)
    e2, order2 = many_electron(S, 2)
    t = hopping(S)
    assert abs(e3 - (3*alpha + U) - sigma3(S)) < 1e-9
    assert abs(e2 - 2*alpha - sigma2(S)) < 1e-9
    assert abs(order3 - 0.5) < 1e-9
    assert abs(order2 - 2*t/np.sqrt(u**2/4 + 4*t**2)) < 1e-9
    # Half order must survive general symmetric electron repulsion
    assert abs(many_electron(S, 3, X=-0.3, J=0.2)[1] - 0.5) < 1e-9
    gap = 1.3
    unequal = many_electron(S, 3, site_gap=gap)[1]
    assert abs(unequal - t/np.sqrt(gap**2 + 4*t**2)) < 1e-9

# Outward force on reduction: sufficient condition and a case outside it
def attachment(S, U_):
    return many_electron(S, 3, U_, 0.)[0] - many_electron(S, 2, U_, 0.)[0]


tested = 0
for S in (0.10, 0.20, 0.30):
    for U_ in (0.5, 3.0, 6.0, 12.0):
        if hopping(S) >= U_/(4*np.sqrt(3)):
            assert attachment(S+1e-4, U_) > attachment(S-1e-4, U_)
            tested += 1
assert tested >= 6
assert attachment(0.0201, 10.) < attachment(0.0199, 10.)

# Orbital overlap against direct spatial quadrature around one centre
x, wx = np.polynomial.legendre.leggauss(220)
r, wr = 5*(x+1), 5*wx
rr, cosine = np.meshgrid(r, x, indexing="ij")
weight = 2*np.pi*np.outer(wr*r**2, wx)
norm = np.sum(weight*(rr**2*np.exp(-zeta*rr)*cosine)**2)
for R in (1.6, 2.05, 2.8, 3.6):
    rb = np.sqrt(rr**2 + R**2 - 2*R*rr*cosine)
    left = rr*np.exp(-zeta*rr)*rr*cosine
    right = rb*np.exp(-zeta*rb)*(R-rr*cosine)
    assert abs(np.sum(weight*left*right)/norm - overlap(R)) < 1e-5

# Optimum overlap from the nonorthogonal orbital eigenvalue problem
def orbital_sum(S):
    beta = alpha*S - K*S
    e = eigh([[alpha, beta], [beta, alpha]], [[1., S], [S, 1.]],
             eigvals_only=True)
    return 2*e[0] + e[1] - 3*alpha


S_star = 3 - 2*np.sqrt(2)
best = minimize_scalar(orbital_sum, bounds=(0.01, 0.45), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x - S_star) < 1e-6
assert abs(best.fun + K*S_star/2) < 1e-9
R_star = brentq(lambda R: overlap(R)-S_star, 2.1, 4.0)
R_third = brentq(lambda R: overlap(R)-1/3, 1.9, 2.6)

# Core repulsion is set by the chosen neutral length
step = 1e-4
slope2 = (sigma2(overlap(R0+step))-sigma2(overlap(R0-step)))/(2*step)
A = rho*slope2
assert A > 0


def core(R):
    return A*np.exp(-(R-R0)/rho)


def energy2(R):
    return sigma2(overlap(R)) + core(R)


def energy3(R):
    return sigma3(overlap(R)) + core(R)


def minimum(function):
    return minimize_scalar(function, bounds=(2.06, 4.2), method="bounded",
                           options={"xatol": 1e-10}).x


def curvature(function, R, h=1e-3):
    return (function(R+h)-2*function(R)+function(R-h))/h**2


scan = np.linspace(1.5, 8.0, 6501)
assert abs(scan[np.argmin(energy2(scan))]-R0) < 0.002
R3 = minimum(energy3)
assert abs(scan[np.argmin(energy3(scan))]-R3) < 0.002
assert R3 > R0 and energy3(R3) < 0
assert energy3(R0+step) < energy3(R0-step)

S0, S3 = overlap(R0), overlap(R3)
t0, t3 = hopping(S0), hopping(S3)
slope_S = (overlap(R_star+step)-overlap(R_star-step))/(2*step)
decay = -S_star/slope_S
k_sigma = np.sqrt(2)*K/(8*decay**2)
k_numeric = curvature(lambda R: sigma3(overlap(R)), R_star)
assert abs(k_sigma/k_numeric-1) < 1e-3
F_core = core(R_star)/rho
core_shift = F_core/(k_sigma+F_core/rho)
# The displacement formula omits cubic terms, a few percent here
assert abs(core_shift/(R3-R_star)-1) < 0.05

# Same half order, but overlap repulsion of only two electrons
R_half = minimum(lambda R: hopping(overlap(R))*(2*overlap(R)-1)+core(R))
assert R0 < R_half < R3

# Solvent localisation threshold from two crossing parabolas
q = np.linspace(0, 1, 1001)
for ratio, localised in ((1.9, False), (2.1, True)):
    lam = ratio*t3
    low = [np.linalg.eigvalsh([[lam*(z-.5)**2, -t3],
                               [-t3, lam*(z+.5)**2]])[0] for z in q]
    assert (q[np.argmin(low)] > 0.05) == localised

# Rough sizes of omitted solvent effects, generalised Born form
radius, eps_static, eps_fast = 2.2, 78.0, 1.78


def born_distance(R):
    return np.sqrt(R**2+radius**2*np.exp(-R**2/(4*radius**2)))


reorganisation = (coulomb*(1/radius-1/born_distance(R3))
                  * (1/eps_fast-1/eps_static))
screen = 1-1/eps_static


def energy_water(R):
    return energy3(R)-screen*coulomb/4*(1/radius+1/born_distance(R))


R_water = minimum(energy_water)
D_water = -screen*coulomb/(2*radius)-energy_water(R_water)

# Polarisation, field, coupling drift and exponent
polarisability = 3.0
induced = coulomb*polarisability/(2*R3**4)
R_polar = minimum(lambda R: energy3(R)-coulomb*polarisability/(2*R**4))
field = 10.0  # MV/cm
field_gap = field*1e8*R3*1e-10
field_order = many_electron(S3, 3, site_gap=field_gap)[1]
R_drift = minimum(lambda R: sigma3(overlap(R))*(1-0.1*(R-R0))+core(R))

# Thermal and zero-point motion on the full anion curve
temperature, reduced_mass = 300.0, 16.0
kT = const.k*temperature/const.e
kinetic = const.hbar**2/(2*reduced_mass*const.atomic_mass)/const.e*1e20
grid = np.linspace(2.1, 4.5, 700)
h = grid[1]-grid[0]
levels, waves = eigh_tridiagonal(2*kinetic/h**2+energy3(grid),
                               -kinetic/h**2*np.ones(len(grid)-1))
boltz = np.exp(-(levels-levels[0])/kT)
density = (waves**2) @ (boltz/boltz.sum())
R_mean = density @ grid
R_spread = np.sqrt(density @ (grid-R_mean)**2)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Round inputs, rough disulfide regime")
show("coupling ratio K", K, "eV", 1)
show("on-site repulsion U", U, "eV", 1)
show("intersite repulsion V", V, "eV", 1)
show("effective repulsion u", u, "eV", 1)
show("orbital exponent", zeta, "1/angstrom", 2)
show("neutral length R0 (input)", R0, "angstrom", 2)
show("core repulsion range", rho, "angstrom", 2)
print("Bond results")
show("core repulsion A", A, "eV")
show("overlap at R0", S0, digits=4)
show("hopping at R0", t0, "eV")
show("sufficient hopping for outward force u/(4 sqrt3)", u/(4*np.sqrt(3)), "eV")
show("neutral bond order", many_electron(S0, 2)[1], digits=4)
show("anion bond order", many_electron(S3, 3)[1], digits=4)
show("neutral well depth", -energy2(R0), "eV")
show("distance where S is one third", R_third, "angstrom")
show("optimum overlap S*", best.x, digits=5)
show("reduced distance p*", zeta*R_star, digits=4)
show("sigma-only length R*", R_star, "angstrom")
show("sigma-only well depth", -best.fun, "eV")
show("overlap decay length at R*", decay, "angstrom")
show("sigma stiffness at R*", k_sigma, "eV/angstrom^2")
show("core force at R*", F_core, "eV/angstrom", 4)
show("core shift, formula", core_shift, "angstrom", 4)
show("core shift, minimised", R3-R_star, "angstrom", 4)
show("anion length R3", R3, "angstrom")
show("bond lengthening", R3-R0, "angstrom")
show("bond lengthening, converted", (R3-R0)/10, "nm", 4)
show("overlap at R3", S3, digits=4)
show("hopping at R3", t3, "eV")
show("overlap repulsion 3St at R3", 3*S3*t3, "eV")
show("anion well depth", -energy3(R3), "eV")
show("anion/neutral depth ratio", energy3(R3)/energy2(R0))
show("anion energy at R0", energy3(R0), "eV")
show("relaxation energy R0 to R3", energy3(R0)-energy3(R3), "eV")
show("length without third-electron repulsion", R_half, "angstrom")
show("lengthening then remaining", R_half-R0, "angstrom")
show("extra from third-electron repulsion", R3-R_half, "angstrom")
print("Rough sizes of neglected effects")
print(f"ion radius {radius} angstrom; permittivities {eps_static}, {eps_fast}")
show("solvent reorganisation energy", reorganisation, "eV")
show("localisation threshold 2t", 2*t3, "eV")
show("well depth, water following mean charge", D_water, "eV")
show("length, water following mean charge", R_water, "angstrom")
show("polarisability used", polarisability, "angstrom^3", 1)
show("ion-induced energy at R3", induced, "eV")
show("length with full charge polarising neutral partner", R_polar, "angstrom")
show("interfacial field", field, "MV/cm", 1)
show("site energy difference, field times length", field_gap, "eV")
show("bond order in field", field_order, digits=4)
show("length if K falls 10 percent/angstrom", R_drift, "angstrom")
show("R* change for 5 percent smaller exponent",
     R_star/0.95-R_star, "angstrom")
print(f"bath {temperature:.0f} K; reduced mass {reduced_mass:.0f} u")
show("thermal energy", kT, "eV", 4)
show("mean length with vibration", R_mean, "angstrom")
show("rms length spread", R_spread, "angstrom")
print("finished without a failed check")
```

Output:

```
Round inputs, rough disulfide regime
coupling ratio K: 10.0 eV
on-site repulsion U: 11.0 eV
intersite repulsion V: 7.0 eV
effective repulsion u: 4.0 eV
orbital exponent: 3.40 1/angstrom
neutral length R0 (input): 2.05 angstrom
core repulsion range: 0.20 angstrom
Bond results
core repulsion A: 0.426 eV
overlap at R0: 0.3483
hopping at R0: 3.963 eV
sufficient hopping for outward force u/(4 sqrt3): 0.577 eV
neutral bond order: 0.9696
anion bond order: 0.5000
neutral well depth: 2.988 eV
distance where S is one third: 2.117 angstrom
optimum overlap S*: 0.17157
reduced distance p*: 9.3384
sigma-only length R*: 2.747 angstrom
sigma-only well depth: 0.858 eV
overlap decay length at R*: 0.746 angstrom
sigma stiffness at R*: 3.178 eV/angstrom^2
core force at R*: 0.0654 eV/angstrom
core shift, formula: 0.0187 angstrom
core shift, minimised: 0.0192 angstrom
anion length R3: 2.766 angstrom
bond lengthening: 0.716 angstrom
bond lengthening, converted: 0.0716 nm
overlap at R3: 0.1672
hopping at R3: 1.720 eV
overlap repulsion 3St at R3: 0.863 eV
anion well depth: 0.845 eV
anion/neutral depth ratio: 0.283
anion energy at R0: 0.604 eV
relaxation energy R0 to R3: 1.449 eV
length without third-electron repulsion: 2.465 angstrom
lengthening then remaining: 0.415 angstrom
extra from third-electron repulsion: 0.301 angstrom
Rough sizes of neglected effects
ion radius 2.2 angstrom; permittivities 78.0, 1.78
solvent reorganisation energy: 1.200 eV
localisation threshold 2t: 3.440 eV
well depth, water following mean charge: 0.313 eV
length, water following mean charge: 2.702 angstrom
polarisability used: 3.0 angstrom^3
ion-induced energy at R3: 0.369 eV
length with full charge polarising neutral partner: 2.590 angstrom
interfacial field: 10.0 MV/cm
site energy difference, field times length: 0.277 eV
bond order in field: 0.4984
length if K falls 10 percent/angstrom: 2.740 angstrom
R* change for 5 percent smaller exponent: 0.145 angstrom
bath 300 K; reduced mass 16 u
thermal energy: 0.0259 eV
mean length with vibration: 2.779 angstrom
rms length spread: 0.096 angstrom
finished without a failed check
```
